\section*{Why Kirchhoff's transformation fails to linearize a GaN-on-silicon stack}

\section{The result}

Let heat flow steadily through a GaN film (layer 1) on a silicon substrate (layer 2), with isotropic conductivities
\begin{equation}
k_i(T)=\kappa_i\left(\frac{T}{T_0}\right)^{-n_i},\qquad i=1,2 .
\label{eq:k}
\end{equation}
Here $T_0$ is a reference temperature and $\kappa_i=k_i(T_0)$. Kirchhoff's transformation replaces $T$ in each layer by the transformed rise
\begin{equation}
\theta_i(T)=\frac{1}{\kappa_i}\int_{T_0}^{T}k_i(T')\,dT' .
\label{eq:theta}
\end{equation}
At a perfect interface, where temperature and normal heat flux are continuous, the transformed rise is discontinuous:
\begin{equation}
\Delta(T)\equiv\theta_1-\theta_2
=T_0\left[\frac{(T/T_0)^{1-n_1}-1}{1-n_1}-\frac{(T/T_0)^{1-n_2}-1}{1-n_2}\right].
\label{eq:jump}
\end{equation}
For $n_i=1$ the corresponding fraction is replaced by its limit $\ln(T/T_0)$. The jump depends nonlinearly on the interface temperature, which is itself unknown. The transformation therefore linearizes the equation inside each layer but not the problem of the stack, unless $n_1=n_2$ or the interface temperature is known in advance.

\section{Derivation of the jump}

Without sources inside the layers, $\nabla\cdot(k_i\nabla T)=0$; the heater enters as a flux through the top surface. Differentiating (\ref{eq:theta}) gives $\kappa_i\nabla\theta_i=k_i\nabla T$. Since $\kappa_i$ is constant,
\begin{equation}
\nabla^2\theta_i=0 .
\end{equation}
With $z$ pointing down into the stack, the downward flux is $j=-k_i\,\partial_zT=-\kappa_i\,\partial_z\theta_i$. Flux continuity is thus a linear condition, $\kappa_1\partial_z\theta_1=\kappa_2\partial_z\theta_2$, and unequal prefactors do no harm.

Temperature continuity is the condition that changes. Both layers have the same $T$ at the interface, so subtracting the two integrals gives
\begin{equation}
\Delta(T)=\int_{T_0}^{T}\left[\left(\frac{T'}{T_0}\right)^{-n_1}-\left(\frac{T'}{T_0}\right)^{-n_2}\right]dT' ,
\label{eq:int}
\end{equation}
and integrating the powers gives (\ref{eq:jump}). Physically, $\theta_i$ is the temperature rise that would drive the same flux if the conductivity stayed at $\kappa_i$. Layers whose conductivities fall at different relative rates assign different values of this rise to one temperature.

Let $n_2>n_1$. Above $T_0$ the integrand is positive. Below $T_0$ it is negative, but the integral then runs downward, so $\Delta$ is again positive. It vanishes only at $T=T_0$. To see its size, put $s=(T'-T_0)/T_0$ and use $(1+s)^{-n}=1-ns+\tfrac12n(n+1)s^2-\dots$. The constant terms cancel in (\ref{eq:int}), and integration gives
\begin{equation}
\Delta=\frac{(n_2-n_1)(T-T_0)^2}{2T_0}
-\frac{(n_2-n_1)(n_1+n_2+1)(T-T_0)^3}{6T_0^2}+\dots
\label{eq:small}
\end{equation}
There is no first-order term, so the difficulty disappears when the whole stack stays close to $T_0$.

\section{Why another variable does not help}

Suppose that a different function $u=F(T)$ is tried in a layer. The heat equation reads $k\nabla^2T+k'|\nabla T|^2=0$, where a prime denotes $d/dT$. Hence
\begin{equation}
\nabla^2u=F''|\nabla T|^2+F'\nabla^2T
=F'\left(\frac{F''}{F'}-\frac{k'}{k}\right)|\nabla T|^2 .
\label{eq:F}
\end{equation}
For $u$ to be harmonic in every solution, including those with a temperature gradient, the bracket must vanish. Then $F'$ is proportional to $k$, and $u_i=a_i+b_i\theta_i$ with constants $a_i,b_i$. Changing the reference temperature of the transform is a change of this kind.

A linear interface condition would now require $\theta_1$ to be an affine function of $\theta_2$ at equal temperature. But
\begin{equation}
\frac{d\theta_1}{d\theta_2}=\frac{k_1/\kappa_1}{k_2/\kappa_2}
=\left(\frac{T}{T_0}\right)^{n_2-n_1},
\end{equation}
which is constant only for equal exponents. No layer-by-layer pointwise change of variable can therefore make both the bulk equations and the interface conditions linear.

One can instead force continuity by using a single function in both layers, with $F'=(T/T_0)^{-m}$. In a layer of exponent $n$, $F''/F'=-m/T$ and $k'/k=-n/T$, so (\ref{eq:F}) becomes
\begin{equation}
\nabla^2u=\frac{n-m}{T}\,F'\,|\nabla T|^2 .
\end{equation}
Temperature continuity is now linear, but any layer with $n\neq m$ is not. Flux continuity has become nonlinear as well. Since $k_i\partial_zT=\kappa_i(T/T_0)^{m-n_i}\partial_zu$, it reads
\begin{equation}
\kappa_1\,\partial_zu_1=\kappa_2\left(\frac{T}{T_0}\right)^{n_1-n_2}\partial_zu_2 ,
\end{equation}
where $u_1$ and $u_2$ denote $u$ on the two sides of the interface. The coefficient depends on temperature unless the exponents are equal.

\section{One dimension: solvable, yet not linear}

Let a uniform flux $q$ flow down through thicknesses $d_1$ and $d_2$ to a base at $T_0$. In the substrate $\theta_2$ is linear in depth, so at the interface $\theta_2(T_i)=qd_2/\kappa_2$, which fixes the interface temperature $T_i$. The film begins from $\theta_1(T_i)=\theta_2(T_i)+\Delta(T_i)$ and adds $qd_1/\kappa_1$:
\begin{equation}
\theta_1(\text{top})=\frac{qd_1}{\kappa_1}+\frac{qd_2}{\kappa_2}+\Delta(T_i).
\label{eq:oned}
\end{equation}
The transformation still solves this problem, one layer after the other, provided each $\theta_i$ stays within the range of its transform; for $n_2>1$ this requires $qd_2/\kappa_2<T_0/(n_2-1)$, beyond which the model has no steady state. Superposition nevertheless fails, because $T_i-T_0\approx qd_2/\kappa_2$ at small flux, and by (\ref{eq:small}) the last term starts as $q^2$.

Take $\kappa_1=130$ and $\kappa_2=150$ W/(m K) at $T_0=300$ K, $n_1=0.5$, $n_2=1.3$, $d_1=2$ µm and $d_2=100$ µm. For $q=1.25\times10^8$ W/m$^2$,
\begin{equation}
\frac{qd_1}{\kappa_1}+\frac{qd_2}{\kappa_2}=1.92+83.33\approx85.3\ \text{K}.
\end{equation}
Inverting the silicon transform gives
\begin{equation}
T_i=300\left(1-\frac{0.3\times83.33}{300}\right)^{-1/0.3}\approx400.9\ \text{K},
\end{equation}
where the jump is 10.3 K. Thus $\theta_1(\text{top})=95.6$ K, and the film's inverse transform gives $T=300\,(1+95.6/600)^2\approx403$ K. At twice the flux the linear part doubles to 170.5 K, but the jump grows to 46.4 K. The total rises by a factor of 2.27.

\section{Two dimensions: what the shortcut omits}

Under a narrow heater the interface temperature varies from place to place and is not known beforehand. A tempting shortcut solves the linear stack with conductivities $\kappa_i$ and a continuous variable $\psi$, then applies the film's inverse transform. Its error follows from Green's identity.

Consider one period of a row of long parallel heaters, with no flux through the symmetry planes at its sides. The surface flux $p(x)$ is uniform over the heater and zero elsewhere, and $P=\int p\,dx$ is the power per unit heater length. The base has $T=T_0$, hence $\theta_2=\psi=0$. Let $j$ and $j_\psi$ be the downward interface fluxes of the true and the linear problem. Since $\theta_1$ and $\psi$ are harmonic in the film,
\begin{equation}
\oint\kappa_1\left(\psi\,\partial_n\theta_1-\theta_1\,\partial_n\psi\right)ds=0,
\end{equation}
with $n$ the outward normal. At the top, entering heat means $\kappa_1\partial_n\theta_1=\kappa_1\partial_n\psi=p$. At the interface the film's outward normal points down, so these derivatives are $-j$ and $-j_\psi$. Therefore
\begin{equation}
\int p\,(\psi-\theta_1)\,dx+\int(-\psi j+\theta_1j_\psi)\,dx=0 .
\end{equation}
For the substrate the outward normal at the interface points up, which reverses the signs, and the base contributes nothing:
\begin{equation}
\int(\psi j-\theta_2j_\psi)\,dx=0 .
\end{equation}
In the sum, $\psi j$ cancels. Dividing by $P$ leaves
\begin{equation}
\langle\theta_1\rangle_{\rm heater}=\langle\psi\rangle_{\rm heater}
+\frac1P\int\Delta\bigl(T(x)\bigr)\,j_\psi(x)\,dx .
\label{eq:green}
\end{equation}
Because $\int j_\psi\,dx=P$, the missing term is a flux-weighted mean of the jump. The relation holds within this model without a small-heating approximation, but it is implicit: $T(x)$ is the true interface temperature.

\section{A transistor-like example}

Keep the same layers and dissipate 5 W per mm of heater length in heaters 0.5 µm wide, at a pitch of 40 µm. The mean flux is then $5000/(40\times10^{-6})=1.25\times10^8$ W/m$^2$, as before. A numerical solution directly in $T$ gives a peak of 467 K. The interface lies between 393 and 421 K, and the jump along it between 8.9 and 14.2 K. The terms of (\ref{eq:green}) are
\begin{equation}
133.6+12.6=146.2\ \text{K},
\end{equation}
which agrees with the heater average of $\theta_1$ taken from the direct solution, also 146.2 K. A separate solution of Laplace's equation with the jump imposed at the interface gives the same peak to within 0.1 K. The last digit of these figures carries a grid error of 0.1 to 0.2 K: fully converged, the largest jump is 14.1 K and the sum reads $133.5+12.6=146.1$ K.

The shortcut gives 451 K, too low by 15.6 K, or 9\% of the 167 K rise. The sign has a simple reason. With equal exponents the shortcut is correct, so using the film's inverse amounts to solving a stack in which silicon also has exponent 0.5. Its conductivity then falls too little on heating. Using silicon's inverse assigns exponent 1.3 to the film and overshoots by about 21 K. In a control stack with both exponents 1.3 and the prefactors still unequal, the direct and shortcut peaks are 488.2 and 488.3 K; the difference is grid error.

Doubling the power from 2.5 to 5 W/mm tests superposition. The heater average of $\theta_1$ grows by a factor of 2.095 in the original stack and 2.000 in the control.

\section{A useful repair, and a second failure}

The jump is harmless near the reference temperature, so the reference should lie at the interface. Averaging $\nabla^2\theta_2=0$ across a period removes the lateral derivative, because no heat crosses the sides. The mean of $\theta_2$ is therefore linear in depth, and at the interface it equals $\bar q d_2/\kappa_2=83.3$ K, with $\bar q$ the mean flux. The corresponding temperature is $T_r=400.9$ K.

One now uses the conductivities $k_i(T_r)$, measures both transforms from $T_r$, and gives the base its silicon value, $\theta_2(T_0)$ measured from $T_r$. By (\ref{eq:small}) with $T_r$ in place of $T_0$, the jump neglected at the hottest interface point is about
\begin{equation}
\frac{0.8\,(421.1-400.9)^2}{2\times400.9}\approx0.4\ \text{K}.
\end{equation}
The peak error falls from 15.6 K to about 0.2 K, the effect of the small jump that is still neglected. The repair works here because the interface is perfect and its temperature spans only 28 K. The remainder grows with the span, to about 1 K at twice the power and 2 K for a film 0.2 µm thick. It is not a linearization, since $T_r$ changes with power.

An imperfect interface spoils the equal-exponent case as well. With a constant boundary resistance $R$, $T_1-T_2=Rj$, and for a common exponent $n$
\begin{equation}
\theta_1-\theta_2=\int_{T_2}^{T_2+Rj}\left(\frac{T'}{T_0}\right)^{-n}dT' .
\end{equation}
For $n>0$ and $T_2>T_0$ this is smaller than $Rj$. A linear stack that uses $Rj$ is therefore too hot. For both exponents 1.3 and $R=10^{-7}$ m$^2$K/W it gives 543 K instead of 526 K.

\section{How this compares with real devices}

The layer thicknesses, power and conductivities are rough values meant for a GaN-on-silicon power amplifier. The film exponent is uncertain. Defects and boundaries lower it from its bulk value, but 0.5 would need them to dominate, which is doubtful for a film that still conducts 130 W/(m K). If the exponent is raised to a more bulk-like 1.2 with $\kappa_1$ held fixed, the shortcut error shrinks to 2.6 K. The failure of principle remains, but it then matters little. With the base at 358 K, and the reference moved there too, the original stack has a shortcut error of about 21 K.

The peak itself is sensitive to the inputs: the film exponent 1.2 raises it by 18 K. Effects left out of the model are of similar size. A rough boundary resistance of $2\times10^{-8}$ m$^2$K/W raises the model's peak by 7 K. An AlGaN transition stack, represented by $10^{-7}$ m$^2$K/W, raises it by 28 K, more than the error studied here. Heat spreading beyond an array of ten heaters, each 200 µm long, lowers the centre by roughly 16 K in a constant-conductivity estimate, and by more when the conductivities fall with temperature. Quasi-ballistic transport at the heater adds about 1.5 K in a grey estimate, which uses one mean free path for all phonons. The real effect may be several times larger, because part of the heat in GaN is carried by phonons whose paths exceed the heater width. The 467 K peak is thus a property of the model, not a prediction for a particular transistor. The numerical output lists these cases. The assumed heater width matters as much. Narrowing it from 0.5 to 0.1 µm adds about $P\ln5/(\pi k_1)\approx25$ K to the peak, with $k_1\approx104$ W/(m K) near the heater, while the shortcut error stays near 16 K.

\section*{Computed values}
\begin{verbatim}
GaN film: 130 W/(m K) at 300 K, exponent 0.5, 2 um
Si substrate: 150 W/(m K) at 300 K, exponent 1.3, 100 um
Power 5.0 W/mm, pitch 40 um, heater 0.5 um, base 300 K
Mean flux 1.250e+08 W/m^2, flux at heater 1.00e+10 W/m^2
T = 350 K: theta_GaN 48.07 K, theta_Si 45.19 K, jump 2.88 K, quadratic estimate 3.33 K
T = 400 K: theta_GaN 92.82 K, theta_Si 82.69 K, jump 10.14 K, quadratic estimate 13.33 K
T = 450 K: theta_GaN 134.85 K, theta_Si 114.53 K, jump 20.31 K, quadratic estimate 30.00 K
T = 500 K: theta_GaN 174.60 K, theta_Si 142.08 K, jump 32.51 K, quadratic estimate 53.33 K
1D, mean flux: interface 400.94 K, top 403.17 K, linear theta 85.26 K, jump 10.30 K
1D, twice mean flux: interface 550.88 K, top 556.11 K, linear theta 170.51 K, jump 46.39 K
2D direct: peak 466.92 K (grid halved: 466.84 K)
2D theta route with jump: peak 466.97 K
2D interface temperature: max 421.15 K, min 392.72 K
2D jump along interface: max 14.15 K, min 8.87 K
Heater-average theta: linear stack 133.64 K
Flux-weighted jump 12.61 K, sum 146.25 K
Heater-average theta from direct solution 146.21 K
Shortcut, GaN inverse: peak 451.36 K, error -15.56 K
Shortcut, Si inverse: peak 488.28 K, error +21.36 K
Mean theta_Si at interface: direct 83.30 K, q d/kappa 83.33 K
Shifted reference 400.94 K: peak 466.76 K, error -0.16 K
Equal exponents 1.3: direct 488.20 K, shortcut 488.28 K
Theta ratio on doubling power from 2.5 W/mm: unequal 2.0948, equal 1.9997
Effects left out:
Boundary resistance 2e-08 m^2 K/W: peak +7.23 K
AlGaN transition stack 1e-07 m^2 K/W: peak +28.32 K
Equal exponents with 1e-07 m^2 K/W: direct 525.86 K, shortcut 542.99 K
Base at 358 K: peak 560.97 K, rise 202.97 K, shortcut error -20.51 K
GaN exponent 1.2: peak 484.98 K, shortcut error -2.55 K
Lateral spreading, 10 fingers of 200 um: centre ratio 0.812, about -15.7 K
Quasi-ballistic heater (grey): mean free path 30 nm, about +1.5 K
\end{verbatim}
